# Built-in bias window for nonvolatile memory in a Kittel antiferroelectric film

## Problem

An antiferroelectric film of thickness \(d\) lies between two metal plates. In Kittel's model its polarization is carried by two sublattices, with polarizations \(a\) and \(b\), and its energy density in a film field \(E\) is

\[
u=\frac{\alpha}{2}(a^2+b^2)+\frac{\beta}{4}(a^4+b^4)+\gamma ab-E(a+b),\qquad \beta,\gamma>0 .
\]

The total polarization is \(P=a+b\). The plates have different work functions, so that at applied voltage \(V\) the film field is

\[
E=\frac{V+V_{bi}}{d},
\]

where \(V_{bi}\) is the built-in bias. The film is uniform and the plates screen perfectly. A state is called stable if it is stationary and the matrix of second derivatives of \(u\) is positive definite.

(a) Find all stable states as functions of \(E\).

(b) For which \(\alpha\) does the unbiased film have a volatile double loop, with hysteresis at both polarities but a single stable \(P\) at \(V=0\)? For such a film, which values of \(V_{bi}\) give two stable values of \(P\) at \(V=0\)?

(c) Evaluate the result for \(\alpha=-1.10\times10^9\) m/F, \(\gamma=1.40\times10^9\) m/F, \(\beta=1.40\times10^{11}\) m\(^5\)/(C\(^2\) F), \(d=5.0\) nm and \(V_{bi}=0.80\) V. Find the two remembered polarizations, the write and erase voltages, and the barriers between the states.

(d) A dielectric layer of thickness \(t\) and permittivity \(\varepsilon_i\) is placed in series with the film. How does the window change? Could this film be placed directly on a SiO\(_2\) gate oxide?

(e) Estimate how heating, thermal switching, breakdown and tunnelling affect the example.

## Solution

### (a) Stable states

The mean and half-difference of the sublattice polarizations separate the two kinds of order. Let

\[
m=\frac{a+b}{2},\qquad n=\frac{a-b}{2},\qquad P=2m .
\]

Then \(a^2+b^2=2(m^2+n^2)\), \(ab=m^2-n^2\) and \(a^4+b^4=2(m^4+6m^2n^2+n^4)\), so

\[
u=(\alpha+\gamma)m^2+(\alpha-\gamma)n^2+\frac{\beta}{2}(m^4+6m^2n^2+n^4)-2Em .
\]

Setting the derivatives with respect to \(m\) and \(n\) to zero gives

\[
E=(\alpha+\gamma)m+\beta m^3+3\beta mn^2,\qquad
n\left[\alpha-\gamma+3\beta m^2+\beta n^2\right]=0 .
\]

The second derivatives are

\[
u_{mm}=2(\alpha+\gamma)+6\beta(m^2+n^2),\quad
u_{nn}=2(\alpha-\gamma)+6\beta(m^2+n^2),\quad
u_{mn}=12\beta mn .
\]

**Polar branch, \(n=0\).** The sublattices are equal and

\[
E=(\alpha+\gamma)m+\beta m^3 .
\]

Here \(u_{mn}=0\), so both diagonal derivatives must be positive. The condition \(u_{nn}>0\) requires

\[
m^2>m_c^2=\frac{\gamma-\alpha}{3\beta}\qquad(\alpha<\gamma).
\]

When this holds, \(u_{mm}>2(\alpha+\gamma)+2(\gamma-\alpha)=4\gamma>0\), so the other condition is met too. As the field falls, the polar state therefore fails by splitting into unequal sublattices while it is still stiff against a change of \(m\). The field at \(m=m_c\) is

\[
E_{low}=m_c\left[\alpha+\gamma+\frac{\gamma-\alpha}{3}\right]
=\frac{2(2\gamma+\alpha)\sqrt{\gamma-\alpha}}{3\sqrt{3\beta}} .
\]

Since \(dE/dm=u_{mm}/2>0\) for \(m>m_c\), there is one stable state with positive \(m\) for each \(E>E_{low}\). By symmetry there is one with negative \(m\) for each \(E<-E_{low}\).

**Antipolar branch, \(n\neq0\).** Now

\[
n^2=\frac{\gamma-\alpha}{\beta}-3m^2 ,
\]

which is positive for \(m^2<m_c^2\). Inserting it into the equation for \(E\) gives

\[
E=(\alpha+\gamma)m+\beta m^3+3(\gamma-\alpha)m-9\beta m^3
=(4\gamma-2\alpha)m-8\beta m^3 .
\]

For stability, first use the expression for \(n^2\) to obtain \(u_{nn}=4\beta n^2>0\). The matrix is then positive definite if the curvature in \(m\), with \(n\) free to follow, is positive:

\[
u_{mm}-\frac{u_{mn}^2}{u_{nn}}
=2(\alpha+\gamma)+6\beta(m^2+n^2)-36\beta m^2
=8\gamma-4\alpha-48\beta m^2=2\frac{dE}{dm}.
\]

The branch is thus stable where \(P\) rises with field, which means

\[
m^2<m_u^2=\frac{2\gamma-\alpha}{12\beta}.
\]

The field at \(m=m_u\) is

\[
E_{up}=m_u(2\gamma-\alpha)\left[2-\frac{8}{12}\right]
=\frac{2(2\gamma-\alpha)^{3/2}}{3\sqrt{3\beta}} .
\]

This end is reached only if \(m_u<m_c\), that is, if \(2\gamma-\alpha<4(\gamma-\alpha)\), or \(\alpha<2\gamma/3\). There is then one stable antipolar value of \(m\) for each \(|E|<E_{up}\). For \(2\gamma/3\le\alpha<\gamma\) the whole antipolar branch is stable and covers \(|E|<E_{low}\). For \(\alpha\ge\gamma\) there is no antipolar branch, and the polar branch gives one stable state for each \(E\), apart from the marginal point \(E=0\) at \(\alpha=\gamma\). On the antipolar branch the two signs of \(n\) give two twins with the same \(P\), which a measurement of charge cannot distinguish.

### (b) The window

At \(m=m_c\) the antipolar branch has \(n=0\) and meets the polar branch, so its field there is \(E_{low}\). For \(\alpha<2\gamma/3\) the field falls along the unstable part from \(m_u\) to \(m_c\), which proves \(E_{low}<E_{up}\). The two kinds of state then coexist over a range of field.

An unbiased film also has to lose its polar states before the field returns to zero. This requires \(E_{low}>0\), or \(\alpha>-2\gamma\). The volatile double loop therefore exists for

\[
-2\gamma<\alpha<\frac{2\gamma}{3}.
\]

In this range the stable states for \(E\ge0\) are:

- \(E\le E_{low}\): antipolar only;
- \(E_{low}<E<E_{up}\): antipolar and polar;
- \(E\ge E_{up}\): polar only.

The negative polar state is absent because it needs \(E<-E_{low}\). Setting \(V=0\), and using the symmetry under reversal of field and polarization, gives

\[
\boxed{E_{low}\,d<|V_{bi}|<E_{up}\,d}
\]

as the necessary and sufficient condition for two stable values of \(P\). The bias moves one of the two side loops over the point \(V=0\). The memory states are one polar and one antipolar state, not the pair \(\pm P\) of a ferroelectric.

Both ends of the range of \(\alpha\) have a clear meaning. As \(\alpha\to-2\gamma\), \(E_{low}\to0\) and a very small bias suffices. Below \(-2\gamma\) both polar states survive at zero field beside the antipolar one, and the film remembers without bias. At the other end, put \(\alpha=2\gamma/3-x\gamma\) with small \(x>0\). Relative to their common value at \(x=0\), the two fields obey

\[
\ln E_{up}:\ \tfrac32\ln\left(1+\tfrac{3x}{4}\right)=\tfrac98x-\tfrac{54}{128}x^2+\dots
\]
\[
\ln E_{low}:\ \ln\left(1-\tfrac{3x}{8}\right)+\tfrac12\ln(1+3x)=\tfrac98x-\tfrac{297}{128}x^2+\dots
\]

so that

\[
\frac{E_{up}-E_{low}}{E_{low}}\simeq\frac{243}{128}x^2 .
\]

The linear terms cancel and the window closes quadratically. For \(2\gamma/3\le\alpha<\gamma\) the antipolar state passes continuously into the polar one at \(E_{low}\). For \(\alpha\ge\gamma\) there is no antipolar order. In neither case can a bias create memory.

### (c) The example

The combinations needed are \(\gamma-\alpha=2.50\), \(2\gamma-\alpha=3.90\) and \(2\gamma+\alpha=1.70\), all in \(10^9\) m/F. The value of \(\alpha\) lies inside the required range. In SI units the common factor is

\[
\frac{2}{3\sqrt{3\beta}}=\frac{2}{3\sqrt{4.20\times10^{11}}}=1.029\times10^{-6},
\]

and hence

\[
E_{low}=1.029\times10^{-6}(1.70\times10^9)\sqrt{2.50\times10^9}
=0.874\ \text{MV/cm},
\]
\[
E_{up}=1.029\times10^{-6}(3.90\times10^9)^{3/2}=2.505\ \text{MV/cm}.
\]

Since 1 MV/cm is 0.1 V/nm, the window for a 5.0 nm film is

\[
0.437\ \text{V}<|V_{bi}|<1.253\ \text{V}.
\]

The chosen 0.80 V gives a field of 1.60 MV/cm and lies inside. With this bias and these coefficients held fixed, the film thickness may lie between \(0.80/0.2505=3.2\) nm and \(0.80/0.08744=9.1\) nm.

**Remembered states.** With \(m\) in units of 10 µC/cm\(^2\) and fields in MV/cm, the two branches at \(V=0\) obey

\[
1.60=0.30m+1.40m^3,\qquad 1.60=7.80m-11.20m^3 .
\]

The root of the first is \(m=0.977\), so the polar state has \(P=19.5\) µC/cm\(^2\). The smallest positive root of the second is \(m=0.221\), so the antipolar state has \(P=4.4\) µC/cm\(^2\). The states differ by 15.1 µC/cm\(^2\).

**Pulses.** Writing the polar state requires \(V+V_{bi}>1.253\) V, or \(V>+0.453\) V. Erasing it requires \(V+V_{bi}<0.437\) V, or \(V<-0.363\) V. To keep out of the opposite polar state, a slowly ramped erase pulse must stay above \(-1.253-0.80=-2.053\) V, where the antipolar state gives way to it. If this limit is passed, a slow return still leads back through the antipolar state, but an abrupt return need not. For an abrupt pulse a safer limit is \(-0.437-0.80=-1.237\) V, because above it the opposite polar state does not exist. These thresholds assume pulses long enough for the film to relax, and a small disturbance that starts the splitting of equal sublattices.

**Energies.** The second cubic has another root between \(m_u\) and \(m_c\). There \(u_{nn}>0\) but \(dE/dm<0\), so it is a saddle. Its third root has \(m^2>m_c^2\) and is not an antipolar state. Following the energy downhill numerically from the two sides of the saddle leads to the two memory states, so the saddle sets the barrier for uniform switching. Evaluating \(u\) at the roots gives:

- polar energy minus antipolar energy: 3.7 J/cm\(^3\);
- barrier out of the polar state: 2.1 J/cm\(^3\);
- barrier out of the antipolar state: 5.8 J/cm\(^3\).

The polar state is metastable and is the weaker of the two. A numerical search for the field at which both minima have the same energy gives 1.84 MV/cm, or a bias of 0.92 V. Both barriers are then 3.6 J/cm\(^3\). The bias for balanced retention is therefore not the middle of the window, which is 0.845 V.

### (d) A series dielectric

Let \(\varepsilon_b\) be the background permittivity of the film, which describes the response not contained in \(a\) and \(b\). The voltages add, and the displacement is continuous if no free charge sits at the interface:

\[
V+V_{bi}=Ed+E_it,\qquad \varepsilon_iE_i=\varepsilon_bE+P .
\]

Eliminating \(E_i\) gives

\[
E=\frac{V+V_{bi}}{d_{eff}}-\lambda P,\qquad
d_{eff}=d+\frac{\varepsilon_bt}{\varepsilon_i},\qquad
\lambda=\frac{t}{\varepsilon_id_{eff}} .
\]

The equation of state for sublattice \(a\), \(\alpha a+\beta a^3+\gamma b=E\), becomes

\[
(\alpha+\lambda)a+\beta a^3+(\gamma+\lambda)b=\frac{V+V_{bi}}{d_{eff}},
\]

and the equation for \(b\) changes in the same way. The layer therefore leaves Kittel's form intact and adds \(\lambda\) to both \(\alpha\) and \(\gamma\). The difference \(\gamma-\alpha\), and with it \(m_c\), is unchanged, while \(2\gamma+\alpha\) grows by \(3\lambda\). The lower edge becomes

\[
V_{low}=d_{eff}(E_{low}+2m_c\lambda)
=E_{low}d+\frac{(2m_c+\varepsilon_bE_{low})\,t}{\varepsilon_i}.
\]

The bracket is the charge density on the plates at the end of the polar branch. With \(\varepsilon_b=5\varepsilon_0\) it is \(15.43+0.39=15.82\) µC/cm\(^2\).

An interface layer with \(t=0.30\) nm and \(\varepsilon_i=20\varepsilon_0\) moves the window to 0.705–1.438 V. In the polar state this layer carries a field of at least 8.9 MV/cm, so the result assumes that it neither breaks down nor lets charge through to the interface. With the layer in place, the bias of 0.80 V is only just inside. It falls outside when

\[
t>\frac{(0.80-0.437)\,\varepsilon_i}{0.1582\ \text{C/m}^2}=0.41\ \text{nm}.
\]

The window itself closes when \(\alpha+\lambda=\tfrac23(\gamma+\lambda)\), that is, at

\[
\lambda=2\gamma-3\alpha=6.10\times10^9\ \text{m/F}.
\]

Solving the definition of \(\lambda\) for the thickness gives \(t=\varepsilon_i\lambda d/(1-\lambda\varepsilon_b)\). For SiO\(_2\), with \(\varepsilon_i=3.9\varepsilon_0\), this is 1.44 nm.

A thinner oxide does not rescue the direct stack. Any stable polar state carries at least 15.82 µC/cm\(^2\), whatever the oxide thickness, and this charge puts

\[
E_{ox}=\frac{0.1582\ \text{C/m}^2}{3.9\,\varepsilon_0}=46\ \text{MV/cm}
\]

across the SiO\(_2\). Its breakdown field is roughly 10 MV/cm. The film cannot sit directly on the gate oxide with equal area and no compensating charge. A floating metal plate between them allows different areas. Since the charge on the two sides of that plate is equal and opposite, an oxide area about five times the film area would bring this least oxide field down to about 9 MV/cm. Polar states inside the window carry more charge than the minimum, so a safe margin needs a larger ratio. The voltage across the oxide also still raises the lower edge, with \(t/\varepsilon_i\) divided by the area ratio. Taking 0.80 V as the built-in bias of the whole stack and neglecting the drop in the semiconductor, a ratio of five keeps the bias inside the window only for an oxide thinner than 0.40 nm. With 1 nm of oxide the window is 1.35–1.91 V. Ratios of 10 and 20 allow about 0.8 and 1.6 nm.

### (e) Effects outside the ideal model

**Heating.** In the unordered phase at small field, \(P/E=2/(\alpha+\gamma)\). If this follows a Curie–Weiss law with constant \(C\), and the temperature dependence is assigned to \(\alpha\), then \(d\alpha/dT=2/(\varepsilon_0C)\). A rough \(C=10^5\) K and heating from 300 to 360 K raise \(\alpha\) to \(-0.964\times10^9\) m/F. The window becomes 0.459–1.188 V, and the bias stays inside. With this assignment heating favours the polar state: the equal-energy field falls from 1.84 to 1.79 MV/cm, because \(a^2+b^2\), which multiplies \(\alpha/2\) in the energy, is larger in the antipolar state. In ZrO\(_2\) heating favours the nonpolar tetragonal phase instead, so the equal-energy field should rise. The values at 360 K, here and in the next paragraph, therefore describe the model and should not be used to predict retention in hot ZrO\(_2\).

**Thermal switching.** At 360 K the smaller barrier is 1.9 J/cm\(^3\). For an assumed attempt rate of \(10^{12}\) s\(^{-1}\), a mean life of ten years needs a barrier of \(\ln(10^{12}\,\text{s}^{-1}\times10\,\text{years})=47\) in units of \(k_BT\). A square column through the film that switches as one unit must then be at least

\[
\left[\frac{47.2\,k_BT}{(1.88\times10^6\ \text{J/m}^3)(5.0\ \text{nm})}\right]^{1/2}=5.0\ \text{nm}
\]

wide. Smaller regions may switch if their neighbours do not hold them, and the model contains no such coupling.

**Breakdown and tunnelling.** A write pulse of \(+0.60\) V puts 2.8 MV/cm on the film, about 0.56 of a rough breakdown field of 5 MV/cm. At \(V=0\) the Fermi levels of the plates are aligned, so the built-in field drives no steady current. During the pulse, take a barrier of 1.9 eV at the plate of lower work function and an effective mass of 0.3 electron masses. Electrons leaving the other plate then see a barrier that falls from 2.7 to 1.3 eV. The semiclassical tunnelling probability, integrated numerically over the filled states of a cold metal, gives about \(10^{-9}\) A/cm\(^2\). In 1 µs this leaks about \(10^{-10}\) of the switched charge. The figure is very sensitive to the rough inputs. A mass of 0.2 or 0.4 moves it by about three orders of magnitude either way. A two-band dispersion with a 5.5 eV gap, which better describes states this deep in the gap, raises the current to about \(3\times10^{-6}\) A/cm\(^2\) and the leaked fraction to about \(2\times10^{-7}\), which is still negligible. Conduction through traps and thermal emission are not included, so this is not an estimate of the total leakage.

**Comparison with real films.** The parameters are rough values chosen to give fields and polarizations of the size seen in thin antiferroelectric ZrO\(_2\) between metals such as TiN and RuO\(_2\). The double loop of ZrO\(_2\) is usually assigned to a field-induced transition between a nonpolar tetragonal phase and a polar orthorhombic one. For this material the two sublattices are therefore an effective description of the loop, not a picture of the atomic structure. The zero-field relative permittivity of the model, \(5.0+1/[\varepsilon_0(2\gamma-\alpha)]=34\), is of the usual size for such films. Coefficients fitted to a measured loop would already contain the screening of its electrodes at that thickness, and a limit computed from them as in (d) would apply to additional layers only.

Real films need not switch uniformly. They can switch by nucleation and domain growth, and their grains differ. The fields \(E_{low}\) and \(E_{up}\) are the limits to which a uniform state can survive. If nucleation were fully effective, both transitions would move to the equal-energy field of 1.84 MV/cm and the window would vanish. Within this energy function, the polar state is therefore lost somewhere between 0.87 and 1.84 MV/cm, and the antipolar state between 1.84 and 2.51 MV/cm. The example's 1.60 MV/cm lies in the first interval. Its polar state is kept only if nucleation is slow, and a bias nearer 0.92 V would be safer.
